\section{Premises and conventions}

A uniform body has an energy $U(x_1,x_2)$ that depends on two extensive variables. All its other extensive variables are held fixed. The function $U$ is twice continuously differentiable. The variable conjugate to $x_i$ is defined by
\begin{equation}
y_i=\frac{\partial U}{\partial x_i},\qquad i=1,2,
\label{eq:conj}
\end{equation}
so that $dU=y_1\,dx_1+y_2\,dx_2$. Second derivatives are written $U_{ij}=\partial^2U/\partial x_i\partial x_j$, and continuity gives $U_{12}=U_{21}$. A subscript on a bracketed derivative names the variable held fixed.

Two kinds of response will be compared:
\begin{itemize}
\item the \emph{frozen} response, in which $x_2$ is held fixed while $x_1$ and $y_1$ change;
\item the \emph{released} response, in which $x_2$ adjusts so that $y_2$ keeps its value.
\end{itemize}
The slope $\partial y_1/\partial x_1$ is called a stiffness and the slope $\partial x_1/\partial y_1$ a compliance.

\section{What stability requires}

Let the body exchange $x_1$ and $x_2$ with reservoirs so large that their conjugate variables $y_1^{\mathrm r}$ and $y_2^{\mathrm r}$ stay constant. Whatever the body gains in $x_i$, the reservoir loses, and its energy falls by $y_i^{\mathrm r}$ times that amount. Up to a constant, the energy of body and reservoirs together is
\begin{equation}
\Phi(x_1,x_2)=U(x_1,x_2)-y_1^{\mathrm r}x_1-y_2^{\mathrm r}x_2 .
\label{eq:phi}
\end{equation}
By the energy minimum principle, $\Phi$ has a minimum at stable equilibrium when the total entropy and the other total extensive variables are fixed. The first derivatives of $\Phi$ vanish there, which gives $y_i=y_i^{\mathrm r}$. The subtracted terms are linear, so the second derivatives of $\Phi$ are those of $U$. For small displacements $\delta x_1,\delta x_2$ the second-order change of $\Phi$ is $Q/2$, with
\begin{equation}
Q=U_{11}\,\delta x_1^2+2U_{12}\,\delta x_1\delta x_2+U_{22}\,\delta x_2^2 .
\label{eq:Q}
\end{equation}

A minimum requires $Q\ge 0$ for every displacement. We add the premise that the matrix of second derivatives is invertible at the state considered. A symmetric matrix with no negative eigenvalue and no zero eigenvalue has positive eigenvalues. Hence $Q>0$ for every nonzero displacement.

Three choices of displacement turn this statement into three inequalities. First, $\delta x_2=0$ with $\delta x_1\ne0$ gives $U_{11}>0$. Second, $\delta x_1=0$ with $\delta x_2\ne0$ gives $U_{22}>0$. Since $U_{22}$ is nonzero, we may divide by it and complete the square:
\begin{equation}
Q=U_{22}\left(\delta x_2+\frac{U_{12}}{U_{22}}\,\delta x_1\right)^2
+\left(U_{11}-\frac{U_{12}^2}{U_{22}}\right)\delta x_1^2 .
\label{eq:square}
\end{equation}
Third, the choice $\delta x_2=-(U_{12}/U_{22})\,\delta x_1$ removes the first term, and $Q>0$ then gives
\begin{equation}
U_{11}-\frac{U_{12}^2}{U_{22}}>0 .
\label{eq:schur}
\end{equation}
With the determinant $\Delta=U_{11}U_{22}-U_{12}^2$, the left side equals $\Delta/U_{22}$, so $\Delta>0$.

\section{Frozen and released stiffness}

Differentiating the definitions in (\ref{eq:conj}) gives
\begin{equation}
dy_1=U_{11}\,dx_1+U_{12}\,dx_2,\qquad
dy_2=U_{12}\,dx_1+U_{22}\,dx_2 .
\label{eq:dy}
\end{equation}

In the frozen case $dx_2=0$, and the first relation gives
\begin{equation}
\left(\frac{\partial y_1}{\partial x_1}\right)_{x_2}=U_{11}.
\label{eq:frozen}
\end{equation}

In the released case $dy_2=0$. Because $U_{22}\neq0$, the implicit function theorem ensures that $x_2$ is locally a differentiable function of $x_1$ at fixed $y_2$. The second relation in (\ref{eq:dy}) gives its slope:
\begin{equation}
\left(\frac{\partial x_2}{\partial x_1}\right)_{y_2}=-\frac{U_{12}}{U_{22}} .
\label{eq:slope}
\end{equation}
Inserting this slope into the first relation yields
\begin{equation}
\left(\frac{\partial y_1}{\partial x_1}\right)_{y_2}
=U_{11}-\frac{U_{12}^2}{U_{22}} .
\label{eq:released}
\end{equation}
Subtracting (\ref{eq:released}) from (\ref{eq:frozen}) gives the Le Chatelier--Braun inequality in stiffness form:
\begin{equation}
\left(\frac{\partial y_1}{\partial x_1}\right)_{x_2}
-\left(\frac{\partial y_1}{\partial x_1}\right)_{y_2}
=\frac{U_{12}^2}{U_{22}}\ge0 .
\label{eq:lcb}
\end{equation}
The coupling $U_{12}$ enters squared, so its sign has no influence. Equality holds if and only if $U_{12}=0$.

The same result can be read as a sequence of two steps. Impose a small $\delta x_1$ while $x_2$ is frozen. To first order, $y_1$ changes by $U_{11}\delta x_1$ and $y_2$ by $U_{12}\delta x_1$. Now release $x_2$ until $y_2$ has returned to its reservoir value. This takes $\delta x_2=-(U_{12}/U_{22})\delta x_1$, which changes $y_1$ by a further $-(U_{12}^2/U_{22})\delta x_1$. For $U_{12}\ne0$ the second change of $y_1$ is opposite in sign to the first. By (\ref{eq:schur}) it is also smaller in magnitude, so it reduces the first change without reversing it.

\section{From stiffness to compliance}

Both stiffnesses are positive, by $U_{11}>0$ and by (\ref{eq:schur}). Along each path $y_1$ is therefore a locally invertible function of $x_1$, and the compliance is the reciprocal of the stiffness:
\begin{equation}
\left(\frac{\partial x_1}{\partial y_1}\right)_{x_2}=\frac{1}{U_{11}},\qquad
\left(\frac{\partial x_1}{\partial y_1}\right)_{y_2}=\frac{U_{22}}{\Delta}.
\label{eq:comp}
\end{equation}
Taking reciprocals of positive numbers reverses their order. Thus
\begin{equation}
\left(\frac{\partial x_1}{\partial y_1}\right)_{y_2}
\ge\left(\frac{\partial x_1}{\partial y_1}\right)_{x_2}>0 .
\label{eq:lcbcomp}
\end{equation}
Releasing the second variable never stiffens the response, and it softens the response whenever $U_{12}\neq0$. The difference follows from (\ref{eq:comp}):
\begin{equation}
\frac{U_{22}}{\Delta}-\frac{1}{U_{11}}
=\frac{U_{11}U_{22}-\Delta}{U_{11}\Delta}
=\frac{U_{12}^2}{U_{11}\Delta}.
\label{eq:gap}
\end{equation}

This difference can be expressed through two other response coefficients. Solving (\ref{eq:dy}) for $dx_2$ gives
\begin{equation}
dx_2=\frac{-U_{12}\,dy_1+U_{11}\,dy_2}{\Delta},
\label{eq:dx2}
\end{equation}
and therefore
\begin{equation}
\left(\frac{\partial x_2}{\partial y_1}\right)_{y_2}=-\frac{U_{12}}{\Delta},\qquad
\left(\frac{\partial x_2}{\partial y_2}\right)_{y_1}=\frac{U_{11}}{\Delta}.
\label{eq:cross}
\end{equation}
The square of the first coefficient divided by the second is $U_{12}^2/(U_{11}\Delta)$, the right side of (\ref{eq:gap}). Hence
\begin{equation}
\left(\frac{\partial x_1}{\partial y_1}\right)_{y_2}
-\left(\frac{\partial x_1}{\partial y_1}\right)_{x_2}
=\frac{\left[(\partial x_2/\partial y_1)_{y_2}\right]^2}{(\partial x_2/\partial y_2)_{y_1}} .
\label{eq:measurable}
\end{equation}

The ratio of released to frozen compliance is $U_{11}U_{22}/\Delta$. Exchanging the labels 1 and 2 leaves this expression unchanged. The two variables therefore soften each other by the same factor.

\section{Heat capacities of a polarizable oxide}

Consider a uniform memory-oxide film between ideal metal electrodes. Its area and thickness $d$ are fixed, and it contains no free charge. The field $E$ and the polarization $P$ are components along the film normal, with $E=V/d$ at voltage $V$. The displacement is $D=\varepsilon_0E+P$. Per unit volume, the voltage source does the work
\begin{equation}
E\,dD=d\!\left(\frac{\varepsilon_0E^2}{2}\right)+E\,dP .
\label{eq:work}
\end{equation}
We subtract $\varepsilon_0E^2/2$ from the energy density and call the remainder $u(s,P)$, where $s$ is the entropy per volume. For reversible changes,
\begin{equation}
du=T\,ds+E\,dP .
\label{eq:du}
\end{equation}
At fixed voltage $E$ is constant, so the subtracted energy is constant too, and the source contributes $-EP$ plus a constant to the total energy. The form (\ref{eq:phi}) thus applies with $x_1=s$, $y_1=T$, $x_2=P$ and $y_2=E$.

The heat capacities per volume at constant polarization and at constant field are
\begin{equation}
c_P=T\left(\frac{\partial s}{\partial T}\right)_P,\qquad
c_E=T\left(\frac{\partial s}{\partial T}\right)_E .
\label{eq:cdef}
\end{equation}
The subscript $P$ denotes polarization, not pressure. Multiplying (\ref{eq:lcbcomp}) and (\ref{eq:measurable}) by $T>0$ gives
\begin{equation}
c_E\ge c_P>0,\qquad
c_E-c_P=T\,\frac{\left[(\partial P/\partial T)_E\right]^2}{(\partial P/\partial E)_T}.
\label{eq:cgap}
\end{equation}

\section{A model energy for the film}

For the illustration we assume the energy density
\begin{equation}
u=c_0T_{\mathrm r}\exp\!\left(\frac{s+aP^2/2}{c_0}\right)
-\frac{aT_0P^2}{2}+\frac{bP^4}{4},
\label{eq:model}
\end{equation}
with positive constants $a$, $b$, $c_0$, $T_0$ and $T_{\mathrm r}$. Its first derivatives are
\begin{equation}
T=T_{\mathrm r}\exp\!\left(\frac{s+aP^2/2}{c_0}\right),\qquad
E=a(T-T_0)P+bP^3 .
\label{eq:state}
\end{equation}
Differentiating once more, and using $(\partial T/\partial P)_s=aPT/c_0$, gives
\begin{equation}
u_{ss}=\frac{T}{c_0},\qquad
u_{sP}=\frac{aPT}{c_0},\qquad
u_{PP}=A+\frac{a^2P^2T}{c_0},
\label{eq:second}
\end{equation}
where
\begin{equation}
A=a(T-T_0)+3bP^2 .
\label{eq:A}
\end{equation}
The determinant is $\Delta=u_{ss}u_{PP}-u_{sP}^2=TA/c_0$. For $T>T_0$ we have $A>0$, so $u_{ss}$ and $\Delta$ are positive and the stability premise is satisfied.

From (\ref{eq:comp}), $c_P=T/u_{ss}=c_0$ and $c_E=Tu_{PP}/\Delta$. Inserting the second derivatives gives
\begin{equation}
c_E=c_0+\frac{Ta^2P^2}{A}.
\label{eq:cE}
\end{equation}
The constant $T_{\mathrm r}$ has dropped out. At $P=0$ the coupling $u_{sP}$ vanishes and the two heat capacities coincide.

\section{Numerical illustration}

A model film of thickness 10~nm is held at 310~K with 0.03~V across it. The parameters are assumed:
\begin{itemize}
\item $T_0=$ 300~K;
\item $a=$ 10⁶~V\,m\,C$^{-1}$\,K$^{-1}$;
\item $b=$ 10⁸~V\,m$^5$\,C$^{-3}$;
\item $c_0=$ 3~J\,cm$^{-3}$\,K$^{-1}$.
\end{itemize}

The field is $E=V/d=$ 3.00 × 10⁶~V/m. At fixed $T>T_0$ the slope of $E$ against $P$ is $A>0$, and $E$ runs through all real values, so the second relation in (\ref{eq:state}) has one real solution $P$. Solving it numerically gives $P=$ 0.209~C/m$^2$. Equation (\ref{eq:A}) then gives $A=$ 2.31 × 10⁷~V\,m/C.

The heat capacities follow from (\ref{eq:cE}):

\begin{center}
\begin{tabular}{lll}
Quantity & Held fixed & Value (J\,cm$^{-3}$\,K$^{-1}$)\\
\hline
$c_P$ & polarization & 3\\
$c_E$ & field & 3.59\\
$c_E-c_P$ & & 0.586
\end{tabular}
\end{center}

The ratio $c_E/c_P$ is 1.20. By the exchange symmetry of the compliance ratio, $(\partial P/\partial E)_T$ exceeds $(\partial P/\partial E)_s$ by this same factor. In the model, the polarization thus responds more strongly to a small voltage change at constant temperature than at constant entropy.

Now let a small heat input of 0.3~J/cm$^3$ enter the film reversibly. To first order in the heat, the temperature rises by 0.100~K if the polarization is held fixed, and by 0.0837~K if the voltage is held fixed. Holding the polarization fixed requires a field change $\delta E=aP\,\delta T$, by (\ref{eq:state}). The voltage must therefore rise by 0.209~mV during the heating.

Reversing the voltage reverses $P$, because $E$ is an odd function of $P$ at fixed $T$. The coupling $u_{sP}$ then changes sign, while (\ref{eq:cE}) contains $P^2$ and returns the same $c_E$. For either polarity, releasing the polarization lets the film take up more heat per kelvin.